\section*{Why fixed displacement can stabilise the nonpolar state of a ferroelectric}

\section{The result}

Let a ferroelectric slab start at zero polarisation, the top of its double well. A small uniform fluctuation of the polarisation normal to its faces puts bound charge on them. At fixed electric field a voltage source cancels the field of that charge, and the fluctuation grows. At fixed displacement field no compensating charge can arrive, so the fluctuation meets a field that opposes it. For the double-well energy density
\begin{equation}
U(P)=-\tfrac12 aP^2+\tfrac14 bP^4,\qquad a,b>0,
\end{equation}
the curvatures at $P=0$ are
\begin{equation}
K_E=-a,\qquad K_D=\frac1{\varepsilon_b}-a .
\end{equation}
At fixed $D$ the nonpolar state therefore has positive curvature, and is linearly stable against uniform fluctuations, if and only if
\begin{equation}
a<\frac1{\varepsilon_b}. \label{eq:cond}
\end{equation}
Fixing $D$ can thus remove the uniform instability, but not when $a$, the size of the downward curvature at the hilltop, is too large.

Here $P$ is the soft-mode polarisation along one axis, and $D$ and $E$ are the components along the same axis. The vacuum and all stiffer polarisation respond linearly, with permittivity $\varepsilon_b$ (which includes $\varepsilon_0$), so that $D=\varepsilon_bE+P$. SI units are used, and the treatment is mean-field.

\section{Two constraints, two energies}

The internal energy density is the well energy plus that of the linear background:
\begin{equation}
u(P,D)=U(P)+\tfrac12\varepsilon_bE^2
      =U(P)+\frac{(D-P)^2}{2\varepsilon_b}. \label{eq:u}
\end{equation}
An external source does work $E\,dD$ per volume. At fixed $D$ this work vanishes, so equilibrium minimises $u$ itself. Two derivatives with respect to $P$ give
\begin{align}
\left.\frac{\partial u}{\partial P}\right|_D
 &=U'(P)-\frac{D-P}{\varepsilon_b}=U'(P)-E,\\
\left.\frac{\partial^2u}{\partial P^2}\right|_D
 &=U''(P)+\frac1{\varepsilon_b}=-a+3bP^2+\frac1{\varepsilon_b}. \label{eq:kd}
\end{align}
At $P=0$ the last line is $K_D$. The added term is the restoring field: at fixed $D$, $\delta E=-\delta P/\varepsilon_b$.

At fixed $E$ the source does work, and the function to minimise is
\begin{align}
u-ED&=U+\tfrac12\varepsilon_bE^2-E(\varepsilon_bE+P)\\
    &=U-EP-\tfrac12\varepsilon_bE^2 .
\end{align}
Its second derivative in $P$ is $U''(P)$, which is $-a$ at $P=0$. The crystal is the same in both cases; what differs is whether charge may flow.

This is also the difference between transverse and longitudinal soft modes. A long-wavelength transverse mode has no depolarising field. A longitudinal one, without free charge, has no oscillating $D$. If the stiffer polarisation follows the soft mode without delay, mode displacement is proportional to $P$, and each squared frequency is the same positive factor times the matching curvature:
\begin{equation}
\frac{\omega_{\rm LO}^2}{\omega_{\rm TO}^2}=\frac{K_D}{K_E}
=1-\frac1{a\varepsilon_b}.
\end{equation}
A negative ratio means an unstable transverse mode beside a stable longitudinal one.

\section{Small and large hilltop curvature}

Since $U''=-a+3bP^2$ is lowest at $P=0$, condition~\eqref{eq:cond} makes \eqref{eq:kd} positive for every $P$. The energy is then convex in $P$, and each value of $D$ has one equilibrium state.

If $a>1/\varepsilon_b$, the stationary states at $D=0$ obey
\begin{equation}
P\left(-a+bP^2+\frac1{\varepsilon_b}\right)=0 .
\end{equation}
Besides $P=0$ there are two polar solutions. With $P_0^2=a/b$, the square of the well position at zero field,
\begin{equation}
P^2=\frac{a-1/\varepsilon_b}{b}
   =P_0^2\left(1-\frac1{a\varepsilon_b}\right).
\end{equation}
Putting this into \eqref{eq:kd} gives the curvature $2(a-1/\varepsilon_b)>0$, so the polar states are stable. Such a crystal, called a hyperferroelectric, polarises against its own full depolarising field.

Relaxation shows both cases. Let $dP/dt$ be proportional to $-U'(P)+E$ and start from $P=0.001P_0$ at $D=0$. For $a\varepsilon_b=0.9$ the polarisation decays to zero. For $a\varepsilon_b=1.1$ and $2.0$ it settles at $0.30P_0$ and $0.71P_0$, as the formula gives.

\section{The hilltop has not disappeared}

Let $P$ relax at each $D$, and call the resulting energy $W(D)$. Because $\partial u/\partial P=0$ there, only the explicit dependence on $D$ contributes to the slope:
\begin{equation}
W'(D)=\frac{D-P}{\varepsilon_b}=E .
\end{equation}
Equilibrium also requires $E=U'(P)$, hence $dP/dE=1/U''$ and
\begin{equation}
\frac{dD}{dE}=\varepsilon_b+\frac1{U''(P)},\qquad
W''(0)=\frac1{\varepsilon_b-1/a}. \label{eq:w}
\end{equation}
When $a<1/\varepsilon_b$, the denominator is negative. The nonpolar state is a minimum in $P$ at fixed $D$, yet a maximum of $W$ in $D$. The constraint holds the crystal at this maximum by forbidding motion along $D$. Static permittivity is negative there, and for $a>0$ this sign is equivalent to $K_D>0$.

\section{Numbers for a thin film}

Take $P_0=70\ \mu{\rm C/cm^2}$, a barrier $\Delta U=0.10\ {\rm GJ/m^3}$ and $\varepsilon_b=7\varepsilon_0$. Since $b=a/P_0^2$,
\begin{equation}
\Delta U=-U(P_0)=\tfrac12aP_0^2-\tfrac14aP_0^2=\tfrac14aP_0^2,
\end{equation}
and therefore
\begin{equation}
a=\frac{4\Delta U}{P_0^2}
 =\frac{4\times10^8}{(0.70)^2}\ {\rm m/F}
 =0.816\times10^9\ {\rm m/F}.
\end{equation}
The electrostatic stiffness is $1/\varepsilon_b=16.13\times10^9$ m/F. In units of $10^9$ m/F,
\begin{equation}
K_E=-0.816,\qquad K_D=16.13-0.816\simeq15.3 .
\end{equation}
The margin $1/(a\varepsilon_b)$ is about 20. At the same $P_0$ and $\varepsilon_b$, the barrier would have to reach about $2\ {\rm GJ/m^3}$ before fixed $D$ failed. The static permittivity at $P=0$ is $-131\varepsilon_0$.

A film with $P=P_0$ at $D=0$ would contain a depolarising field of magnitude $P_0/\varepsilon_b=113$ MV/cm. On the equilibrium branch the field is far smaller. There $E=-aP+bP^3$, whose extrema satisfy $P^2=a/(3b)=P_0^2/3$, so between the wells
\begin{equation}
|E|_{\max}=a\frac{P_0}{\sqrt3}\left(1-\frac13\right)
=\frac{2aP_0}{3\sqrt3}=2.2\ {\rm MV/cm}.
\end{equation}

\section{Approaching fixed displacement with a dielectric}

Put a film of thickness $t$ between two dielectric layers, each of thickness $s$ and permittivity $\varepsilon_d$, and short-circuit the outer electrodes. With no charge at the interfaces, $D$ is common to all layers. The energy per area is
\begin{equation}
t\left[U(P)+\frac{(D-P)^2}{2\varepsilon_b}\right]
+\frac{2sD^2}{2\varepsilon_d}.
\end{equation}
Here $D$ is free. Define $c=2s\varepsilon_b/(t\varepsilon_d)$. Minimisation over $D$ gives $D-P+cD=0$, so $D=P/(1+c)$ and $D-P=-cP/(1+c)$. The electrostatic energy divided by $t$ becomes
\begin{equation}
\frac{P^2}{2\varepsilon_b}\frac{c^2+c}{(1+c)^2}
=\frac{P^2}{2\varepsilon_b}\frac{c}{1+c}
=\frac{P^2}{2}\,\frac1{\varepsilon_b+\varepsilon_dt/(2s)} .
\end{equation}
The curvature at $P=0$ is thus
\begin{equation}
K_{\rm stack}=\frac1{\varepsilon_b+\varepsilon_dt/(2s)}-a .
\end{equation}
It tends to $K_E$ as $s\to0$ and to $K_D$ as $s/t\to\infty$. If \eqref{eq:cond} holds, uniform stability requires
\begin{equation}
2s>\frac{t\varepsilon_d}{1/a-\varepsilon_b}.
\end{equation}
For $t=10$ nm and $\varepsilon_d=25\varepsilon_0$ the limit is $10\times25/131.4=1.90$ nm. Layers of 2 nm on each side exceed it, and $K_{\rm stack}=+0.81\times10^9$ m/F.

\section{Stripes evade the constraint}

This positive curvature concerns uniform $P$. Consider instead $P=p\cos qx$, uniform through the film, with gradient energy $\tfrac12g|\nabla P|^2$. Its average is zero, so it needs no change in average $D$. Let $\varepsilon_x$ be the in-plane permittivity and place $z=0$ at mid-film. Inside,
\begin{equation}
\phi=C\sinh(\kappa z)\cos qx,\qquad
\kappa=q\sqrt{\varepsilon_x/\varepsilon_b},
\end{equation}
which solves $\varepsilon_x\partial_x^2\phi+\varepsilon_b\partial_z^2\phi=0$. In the upper dielectric, $\phi$ is proportional to $\sinh[q(t/2+s-z)]$ and vanishes at the electrode. Hence $D_z=Y\phi$ at the film face, with $Y=\varepsilon_dq\coth(qs)$. Continuity of $D_z$ there reads
\begin{equation}
p-\varepsilon_b\kappa C\cosh\frac{\kappa t}{2}
=YC\sinh\frac{\kappa t}{2}.
\end{equation}
With $T=\tanh(\kappa t/2)$, the potential amplitude at the face is $\phi_s=pT/(\varepsilon_b\kappa+YT)$. The two charged faces store $\tfrac12\times2\times\tfrac12p\phi_s=\tfrac12p\phi_s$ per area, where the second factor $\tfrac12$ averages $\cos^2qx$. Dividing by $t$ and equating to $\tfrac12K\langle P^2\rangle=\tfrac14Kp^2$ gives $K=2\phi_s/(tp)$. With the well and gradient terms,
\begin{equation}
K(q)=-a+gq^2+\frac{2T}{t(\varepsilon_b\kappa+YT)} . \label{eq:stripe}
\end{equation}
As $q\to0$, $T\to\kappa t/2$ and $Y\to\varepsilon_d/s$, which recovers $K_{\rm stack}$.

For short periods $T$ and $\coth(qs)$ approach one. The electrostatic cost becomes $2/(tqS)$, with $S=\sqrt{\varepsilon_b\varepsilon_x}+\varepsilon_d$: charges of alternating sign screen one another. Minimising $gq^2+2/(tqS)$ gives $q^3=1/(gtS)$ and a least cost $3gq^2$. Setting this equal to $a$ yields the threshold thickness for this profile,
\begin{equation}
t_*\simeq\frac{3\sqrt3\,g^{1/2}}{a^{3/2}S}. \label{eq:tstar}
\end{equation}
With $g=10^{-10}\ {\rm m^3/F}$ and $\varepsilon_x=100\varepsilon_0$, $S=51.5\varepsilon_0$ and $t_*\simeq4.9$ nm, in agreement with minimisation of \eqref{eq:stripe}.

The 10 nm film is therefore unstable to stripes, although it is stable to uniform polarisation. Equation~\eqref{eq:stripe} has a minimum of $-0.31\times10^9$ m/F at a period of 4.9 nm. A finite-element solution that also lets $P$ vary through the depth lowers this to $-0.61\times10^9$ m/F, at a period of 6.4 nm. The threshold then drops to 2.6 nm, with 2 nm dielectric layers held fixed and zero slope of $P$ at the faces; requiring $P=0$ at the faces gives 2.8 nm. The surface layer of $P$ has width $\sqrt{g\varepsilon_b}\simeq0.08$ nm, less than a lattice constant, so the continuum profile near the faces is only indicative. Only below the stripe threshold, 2.6 to 2.8 nm depending on the condition at the faces, is the nonpolar film of this model stable against both disturbances.

\section{From the model to a device}

The parameters are rough values in the regime of lead titanate at room temperature; $a$, $g$ and the film conductivity are especially uncertain, and 10 nm is thin for a ferroelectric film. The uniform condition has a wide margin. A well whose only higher term is $P^6$, with the same $P_0$ and barrier, lowers $a$ to $0.61\times10^9$ m/F and widens it further. The stripe threshold is more sensitive: this value of $a$ raises it from 2.6 to 3.4 nm, and $a=0.35\times10^9$ m/F would raise it to about 6 nm, still below the 10 nm of the example. If $g$ is also raised, to $3\times10^{-10}\ {\rm m^3/F}$, the threshold at this lowest $a$ slightly exceeds 10 nm, so the instability of the example to stripes is not assured for the real material. With the parameters of the example, however, stripes do reverse the verdict of the uniform treatment. Heating from 300 K to 400 K, with $a$ falling linearly to zero at a rough Curie temperature of 760 K and the other parameters fixed, multiplies $a$ by 0.78 and raises the stripe threshold to 3.3 nm. This law is steep: 760 K is the value for the unstrained crystal, and the compression discussed below raises it above 1100 K in a rough Landau estimate. The Landau slope of lead titanate, about $7.6\times10^5$ m/(F\,K), gives a factor near 0.9 and a threshold of 2.8 nm.

The model also assumes that the nonpolar state is stable against in-plane polarisation. In lead titanate a rough Landau estimate puts the compressive strain needed at about 1.5\%, and just beyond it $\varepsilon_x$ is far larger than the $100\varepsilon_0$ used here. A larger $\varepsilon_x$ favours stripes: with $200\varepsilon_0$ and the other parameters of the example, the threshold falls from 2.6 to 2.0 nm. The same Landau estimate gives $\varepsilon_x$ near $1000\varepsilon_0$ at 2\% strain and reaches $100\varepsilon_0$ only near 7\%. At $1000\varepsilon_0$ the model threshold is about 1.3 nm, a few unit cells, where neither the continuum description nor the neglect of in-plane gradient energy is reliable. In a wide film, uniform in-plane polarisation puts no charge on the faces, so fixing the normal component of $D$ does not restrain it.

Breakdown limits how much of the branch can be explored. For a rough dielectric strength of 5 MV/cm, the layers permit $D=\varepsilon_dE\simeq11\ \mu{\rm C/cm^2}$, whereas $D=P_0$ would put 32 MV/cm across them. The maximum film field of 2.2 MV/cm, which occurs at $D\simeq39\ \mu{\rm C/cm^2}$, is therefore also out of reach.

Leakage limits how long the constraint lasts. If the outer circuit carries no current and the film has conductivity $\sigma$, zero total current means $dD/dt+\sigma E=0$ in the film. Near $D=0$, with $P$ following at once, \eqref{eq:w} gives
\begin{equation}
\frac{dD}{dt}=-\frac{\sigma D}{\varepsilon_b-1/a}
=\frac{\sigma D}{|\varepsilon_b-1/a|}.
\end{equation}
A small $D$ grows because the permittivity is negative. For a rough $\sigma=10^{-10}$ S/m the growth time is $131\varepsilon_0/\sigma\simeq12$ s, and the uniform film ends in a well with $D=P_0$ and $E=0$. For the short-circuited stack of the example, $\varepsilon_dt/(2s)=62.5\varepsilon_0$ is added to the negative permittivity and the time shortens to $69\varepsilon_0/\sigma\simeq6$ s. Direct tunnelling through the 10 nm film, and still more through the whole stack, for a 1 eV barrier and a mass of $0.3m_e$, is negligible beside this conductivity.

\section*{Computed values}
\begin{verbatim}
well polarisation P0: 70.0 uC/cm2
barrier: 0.10 GJ/m3
background permittivity along axis: 7.0 eps0
in-plane permittivity: 100 eps0
dielectric-layer permittivity: 25 eps0
gradient coefficient g: 1.0e-10 m3/F
film thickness: 10.0 nm
dielectric on each side: 2.0 nm
well stiffness a: 0.816 10^9 m/F
quartic coefficient b: 1.666 10^9 m5/(F C2)
1/eps_b: 16.13 10^9 m/F
curvature at fixed E: -0.816 10^9 m/F
curvature at fixed D: 15.32 10^9 m/F
stability ratio 1/(a eps_b): 19.8
barrier at loss of stability: 1.98 GJ/m3
relaxed P/P0 at E=0, seed 0.001: 1.0000
relaxed |P/P0| at D=0, same seed: 0.0000
D=0, a*eps_b=0.9: relaxed P/P0 = 0.0000
D=0, a*eps_b=1.1: relaxed P/P0 = 0.3015
D=0, a*eps_b=2.0: relaxed P/P0 = 0.7071
static permittivity at P=0: -131.4 eps0
W''(0), numerical: -0.860 10^9 m/F
field if P=P0 at D=0: 113 MV/cm
largest branch field: 2.20 MV/cm
critical total dielectric: 1.90 nm
shorted-stack curvature: 0.81 10^9 m/F
stripe curvature, uniform depth: -0.312 10^9 m/F
its stripe period: 4.89 nm
stripe curvature, free depth: -0.609 10^9 m/F
its stripe period: 6.40 nm
stripe threshold, uniform depth: 4.88 nm
stripe threshold, free depth: 2.57 nm
mesh shift, 60 to 120 cells: 0.0011 nm
rough Curie temperature: 760 K
a(400 K)/a(300 K), linear law: 0.78
stripe threshold at 400 K: 3.28 nm
a for sextic well, same P0, barrier: 0.612 10^9 m/F
rough dielectric strength: 5.0 MV/cm
D at dielectric breakdown: 11.1 uC/cm2
dielectric field at D=P0: 31.6 MV/cm
rough film conductivity: 1.0e-10 S/m
leakage growth time: 11.6 s
D/P0 after long leakage: 1.0000
tunnelling conductivity (1 eV, 0.3 m_e): 1.3e-30 S/m
\end{verbatim}
